# Singlet-triplet splitting of a Hubbard dimer in broken-symmetry Hartree-Fock: verification in Python

```python
"""
Half-filled Hubbard dimer: exact versus broken-symmetry Hartree-Fock (BS).
Result under test, with splitting = E(triplet) - E(singlet or BS state):
  exact  J    = (sqrt(U^2 + 16 t^2) - U)/2
  BS     J_BS = 2 t^2/U for U > 2t, so J_BS/J -> 1/2 as U/t -> infinity
  spin-projected BS  J_P = 4 t^2 U/(U^2 + 4 t^2)
t: hopping, U: on-site repulsion, V: intersite repulsion,
K: direct exchange, delta: site-energy difference. Energies in eV
in the example, in units of t in the scans.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto

# Fock space; modes are a-up, b-up, a-down, b-down
def annihilator(mode):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    result = np.eye(1)
    for k in range(4):
        factor = np.diag([1.0, -1.0]) if k < mode else np.eye(2)
        result = np.kron(result, lower if k == mode else factor)
    return result

a_up, b_up, a_dn, b_dn = [annihilator(k) for k in range(4)]
num = [c.T @ c for c in (a_up, b_up, a_dn, b_dn)]
n_a, n_b = num[0] + num[2], num[1] + num[3]
n_total = n_a + n_b
hop = a_up.T @ b_up + a_dn.T @ b_dn
hop = hop + hop.T
s_plus = a_up.T @ a_dn + b_up.T @ b_dn
s_z = 0.5 * (num[0] + num[1] - num[2] - num[3])
spin_sq = s_plus.T @ s_plus + s_z @ (s_z + np.eye(16))
vacuum = np.eye(16)[:, 0]
two_el = np.eye(16)[:, np.isclose(np.diag(n_total), 2)]
# product states (up orbital, down orbital): aa, ab, ba, bb
pairs = np.array([u.T @ d.T @ vacuum
                  for u in (a_up, b_up) for d in (a_dn, b_dn)]).T
S2_pairs = pairs.T @ spin_sq @ pairs

def hamiltonian(t, U, V=0.0, K=0.0, delta=0.0):
    return (-t * hop + U * (num[0] @ num[2] + num[1] @ num[3])
            + V * n_a @ n_b + 0.5 * K * (hop @ hop - n_total)
            + 0.5 * delta * (n_a - n_b))

def lowest_with_spin(H, s2_value):
    vals, vecs = np.linalg.eigh(two_el.T @ spin_sq @ two_el)
    basis = two_el @ vecs[:, np.isclose(vals, s2_value)]
    return np.linalg.eigvalsh(basis.T @ H @ basis)[0]

def exact_splitting(H):
    return lowest_with_spin(H, 2.0) - lowest_with_spin(H, 0.0)

def hartree_fock(H):
    """Best determinant with one up and one down electron, any orbitals."""
    H4 = (pairs.T @ H @ pairs).reshape(2, 2, 2, 2)
    rng = np.random.default_rng(7)
    best_energy, best_state = np.inf, None
    for _ in range(6):
        down = rng.normal(size=2) + 1j * rng.normal(size=2)
        down /= np.linalg.norm(down)
        for _ in range(150):
            f_up = np.einsum('ijkl,j,l->ik', H4, down.conj(), down)
            up = np.linalg.eigh(f_up)[1][:, 0]
            f_dn = np.einsum('ijkl,i,k->jl', H4, up.conj(), up)
            vals, vecs = np.linalg.eigh(f_dn)
            down = vecs[:, 0]
        if vals[0] < best_energy:
            best_energy = vals[0]
            best_state = np.kron(up, down)
            overlap = abs(np.vdot(up, down))
    s2 = np.vdot(best_state, S2_pairs @ best_state).real
    return best_energy, s2, overlap, best_state

triplet_det = a_up.T @ b_up.T @ vacuum
def triplet_energy(H):
    return triplet_det @ H @ triplet_det

def exact_formula(t, U):
    return 0.5 * (np.sqrt(U**2 + 16 * t**2) - U)

# Scan in units of t
print("U/t  J/t exact  J/t BS    ratio    <S^2>_BS")
for U in (1.0, 3.0, 5.0, 10.0, 20.0, 50.0):
    H = hamiltonian(1.0, U)
    J = exact_splitting(H)
    energy, s2, overlap, state = hartree_fock(H)
    J_bs = triplet_energy(H) - energy
    assert abs(J - exact_formula(1.0, U)) < 1e-11
    assert abs(triplet_energy(H) - lowest_with_spin(H, 2.0)) < 1e-11
    s_formula = min(1.0, 2 / U)
    assert abs(energy - (U * s_formula**2 / 2 - 2 * s_formula)) < 1e-10
    assert abs(overlap - s_formula) < 1e-6
    assert abs(s2 - (1 - s_formula**2)) < 1e-6
    if U > 2:
        assert abs(J_bs / J - (1 + np.sqrt(1 + 16 / U**2)) / 4) < 1e-8
        singlet_part = state - 0.5 * S2_pairs @ state
        weight = np.vdot(singlet_part, singlet_part).real
        H4 = pairs.T @ H @ pairs
        e_proj = np.vdot(singlet_part, H4 @ singlet_part).real / weight
        J_proj = 2 * J_bs / (2 - s2)
        assert abs(weight - (1 + s_formula**2) / 2) < 1e-6
        assert abs(-e_proj - J_proj) < 1e-8
        assert abs(J_proj - 4 * U / (U**2 + 4)) < 1e-8
        assert J_proj <= J + 1e-10
    print(f"{U:4.0f} {J:9.5f} {J_bs:9.5f} {J_bs/J:9.5f} {s2:9.5f}")
# last scan point serves for the large-U coefficients
coef_ratio = (J_bs / J - 0.5) * U**2
coef_proj = (J - J_proj) / J * U**4
assert abs(coef_ratio - 2) < 0.02
assert abs(coef_proj - 16) < 0.32
print(f"(ratio - 1/2)*(U/t)^2 at U/t = 50: {coef_ratio:.4f}")
print(f"(1 - J_P/J)*(U/t)^4 at U/t = 50: {coef_proj:.3f}")

# Example: two carbon dangling bonds in 4H-SiC, rough model inputs
t, U = 0.20, 2.0
distance_nm, eps_r = 0.31, 10.0
field_MV_cm, temperature = 3.0, 450.0
kT = const.k * temperature / const.e
H = hamiltonian(t, U)
J = exact_splitting(H)
e_bs, s2, overlap, state = hartree_fock(H)
J_bs = triplet_energy(H) - e_bs
J_proj = 2 * J_bs / (2 - s2)
bonding = np.ones(2) / np.sqrt(2)
closed = pairs @ np.kron(bonding, bonding)
e_rhf = closed @ H @ closed
assert abs(e_rhf - (U / 2 - 2 * t)) < 1e-12
print(f"inputs: t = {t:.2f} eV, U = {U:.2f} eV, U/t = {U/t:.1f}")
print(f"inputs: distance = {distance_nm:.2f} nm, eps_r = {eps_r:.1f}")
print(f"inputs: field = {field_MV_cm:.1f} MV/cm, T = {temperature:.0f} K")
print(f"exact singlet energy = {lowest_with_spin(H, 0.0):.6f} eV")
print(f"exact splitting J = {1e3*J:.3f} meV = {J*const.e/const.k:.1f} K")
print(f"BS splitting = {1e3*J_bs:.3f} meV = {J_bs*const.e/const.k:.1f} K")
print(f"BS/exact ratio = {J_bs/J:.5f}")
print(f"BS orbital overlap s = {overlap:.4f}, <S^2> = {s2:.4f}")
print(f"BS singlet weight = {1-s2/2:.4f}, triplet weight = {s2/2:.4f}")
print(f"projected splitting J_P = {1e3*J_proj:.3f} meV")
print(f"restricted HF energy above triplet = {e_rhf:.3f} eV")

# Ionic states eliminated: diagonal and spin-flip energy gains
H4 = pairs.T @ H @ pairs
P, Q = [1, 2], [0, 3]
H_eff = H4[np.ix_(P, P)] - H4[np.ix_(P, Q)] @ np.linalg.solve(
    H4[np.ix_(Q, Q)], H4[np.ix_(Q, P)])
assert abs(H_eff[0, 0] - e_bs) < 1e-10
assert abs(H_eff[0, 1] - H_eff[0, 0]) < 1e-12
print(f"covalent matrix: diagonal = {1e3*H_eff[0,0]:.3f} meV")
print(f"covalent matrix: spin-flip = {1e3*H_eff[0,1]:.3f} meV")

# Thermal triplet population from all two-electron states
vals, vecs = np.linalg.eigh(two_el.T @ H @ two_el)
boltz = np.exp(-(vals - vals[0]) / kT)
S2_two = two_el.T @ spin_sq @ two_el
s2_diag = np.einsum('ik,ij,jk->k', vecs, S2_two, vecs)
frac = np.sum(boltz * s2_diag / 2) / boltz.sum()
assert abs(frac - 3 / (3 + np.exp(J / kT))) < 1e-8
frac_bs = 3 / (3 + np.exp(J_bs / kT))
print(f"kT = {1e3*kT:.2f} meV")
print(f"triplet fraction with exact J = {frac:.4f}")
print(f"triplet fraction with BS splitting = {frac_bs:.4f}")

# Neglected Coulomb terms from s-type model orbitals scaled to give U
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
probe = gto.M(atom='H 0 0 0', basis='sto-6g', spin=1, verbose=0)
self_rep = probe.intor('int2e').ravel()[0] * hartree_eV
scale = U * eps_r / self_rep
mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, 10*distance_nm*scale)]],
            basis='sto-6g', unit='Angstrom', verbose=0)
S = mol.intor('int1e_ovlp')
w, X = np.linalg.eigh(S)
X = X @ np.diag(w**-0.5) @ X.T
eri = mol.intor('int2e').reshape(2, 2, 2, 2)
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, X, X, X, X, optimize=True)
V = eri[0, 0, 1, 1] * scale * hartree_eV / eps_r
K_bare = eri[0, 1, 0, 1] * scale * hartree_eV
K = K_bare / eps_r
V_point = const.e / (4*np.pi*const.epsilon_0*eps_r*distance_nm*1e-9)
assert abs(V / V_point - 1) < 0.02
delta = field_MV_cm * 1e8 * distance_nm * 1e-9
print(f"model-orbital overlap before orthogonalization = {S[0,1]:.4f}")
print(f"intersite repulsion V = {V:.4f} eV (point charges {V_point:.4f})")
print(f"direct exchange K: screened {1e3*K:.4f}, bare {1e3*K_bare:.4f} meV")
print(f"site offset from field = {delta:.4f} eV")

J_V = exact_splitting(hamiltonian(t, U, V=V))
J_K = exact_splitting(hamiltonian(t, U, K=K))
J_F = exact_splitting(hamiltonian(t, U, delta=delta))
assert abs(J_V - exact_formula(t, U - V)) < 1e-11
assert abs(J_K - (J - 2 * K)) < 1e-11
bs_V = hartree_fock(hamiltonian(t, U, V=V))[0]
assert abs((V - bs_V) - 2 * t**2 / (U - V)) < 1e-10
weak = exact_splitting(hamiltonian(0.002, 1.0, delta=0.3))
assert abs(weak / (4 * 0.002**2 / (1 - 0.3**2)) - 1) < 1e-3
print(f"J with V only = {1e3*J_V:.3f} meV ({100*(J_V/J-1):+.2f} %)")
print(f"BS splitting with V only = {1e3*(V-bs_V):.3f} meV")
print(f"BS/exact ratio with V only = {(V-bs_V)/J_V:.5f}")
print(f"J with screened K only = {1e3*J_K:.3f} meV")
print(f"J lowered by bare K = {1e3*(J-2*K_bare):.3f} meV")
print(f"J with field only = {1e3*J_F:.3f} meV ({100*(J_F/J-1):+.3f} %)")
H_all = hamiltonian(t, U, V=V, K=K, delta=delta)
J_all = exact_splitting(H_all)
bs_all = triplet_energy(H_all) - hartree_fock(H_all)[0]
print(f"V, screened K and field: J = {1e3*J_all:.3f} meV")
print(f"V, screened K and field: BS = {1e3*bs_all:.3f} meV")
print(f"V, screened K and field: ratio = {bs_all/J_all:.5f}")
for t_other in (0.15, 0.25):
    J_other = exact_splitting(hamiltonian(t_other, U))
    print(f"J for t = {t_other:.2f} eV: {1e3*J_other:.3f} meV")
print("checks complete")
```

It prints:

```
U/t  J/t exact  J/t BS    ratio    <S^2>_BS
   1   1.56155   1.50000   0.96058   0.00000
   3   1.00000   0.66667   0.66667   0.55556
   5   0.70156   0.40000   0.57016   0.84000
  10   0.38516   0.20000   0.51926   0.96000
  20   0.19804   0.10000   0.50495   0.99000
  50   0.07987   0.04000   0.50080   0.99840
(ratio - 1/2)*(U/t)^2 at U/t = 50: 1.9968
(1 - J_P/J)*(U/t)^4 at U/t = 50: 15.924
inputs: t = 0.20 eV, U = 2.00 eV, U/t = 10.0
inputs: distance = 0.31 nm, eps_r = 10.0
inputs: field = 3.0 MV/cm, T = 450 K
exact singlet energy = -0.077033 eV
exact splitting J = 77.033 meV = 893.9 K
BS splitting = 40.000 meV = 464.2 K
BS/exact ratio = 0.51926
BS orbital overlap s = 0.2000, <S^2> = 0.9600
BS singlet weight = 0.5200, triplet weight = 0.4800
projected splitting J_P = 76.923 meV
restricted HF energy above triplet = 0.600 eV
covalent matrix: diagonal = -40.000 meV
covalent matrix: spin-flip = -40.000 meV
kT = 38.78 meV
triplet fraction with exact J = 0.2915
triplet fraction with BS splitting = 0.5168
model-orbital overlap before orthogonalization = 0.0242
intersite repulsion V = 0.4643 eV (point charges 0.4645)
direct exchange K: screened 0.2474, bare 2.4741 meV
site offset from field = 0.0930 eV
J with V only = 97.943 meV (+27.14 %)
BS splitting with V only = 52.095 meV
BS/exact ratio with V only = 0.53189
J with screened K only = 76.538 meV
J lowered by bare K = 72.085 meV
J with field only = 77.182 meV (+0.194 %)
V, screened K and field: J = 97.748 meV
V, screened K and field: BS = 52.010 meV
V, screened K and field: ratio = 0.53208
J for t = 0.15 eV: 44.031 meV
J for t = 0.25 eV: 118.034 meV
checks complete
```
